# Height of a porous alumina film per aluminium thickness consumed

## Problem

A flat aluminium surface is anodised in an acid that produces a porous oxide film. The solid part of the film, the skeleton, has density $\rho_s=3.1\ \mathrm{g/cm^3}$. Pores occupy 10 percent of the film volume. Of all the aluminium oxidised, 70 percent stays in the film and the rest passes into the acid as dissolved ions. Show that the film height is about 1.28 times the thickness of metal consumed. Then find how far the outer surface rises when $10\ \mu\mathrm{m}$ of metal is consumed.

Let $h$ be the mean thickness of metal consumed and $H$ the mean film height, measured from the remaining metal to the outer surface of the oxide. The porosity $P=0.10$ is pore volume divided by total film volume, pores included. The retention $f=0.70$ is the number of aluminium atoms in the film divided by the number removed from the metal. Both describe the same state of the same film.

The skeleton is taken to have the composition $\mathrm{Al_2O_3}$. The film stays attached to a flat substrate, so its lateral area is fixed and any change of volume appears as a change of height. The film is also taken to be much thicker than the pore-free barrier layer at its base. The remaining data are the metal density $\rho_{\mathrm{Al}}=2.70\ \mathrm{g/cm^3}$ and the molar masses $M_{\mathrm{Al}}=26.982\ \mathrm{g/mol}$ and $M_{\mathrm{ox}}=101.961\ \mathrm{g/mol}$, the latter for one formula unit $\mathrm{Al_2O_3}$.

## A tempting solution

Converting aluminium completely into compact oxide multiplies its thickness by 1.646, a number derived below. Since 70 percent of the aluminium is retained, the solid oxide has an equivalent thickness

$$
0.70\times1.646\,h=1.152\,h .
$$

The film contains 10 percent pores, so one adds 10 percent to the height:

$$
H_{\mathrm{wrong}}=1.152\,h\,(1+0.10)=1.267\,h .
$$

This is close to the stated answer, and the difference might be put down to rounding. It is an error of principle.

## Where it fails

The last step added a pore volume equal to 10 percent of the *solid* volume. The porosity was defined as a fraction of the *film* volume, which is solid and pores together.

The contradiction appears when the porosity of the supposed film is worked out. Let $V$ be the solid volume per unit lateral area. It has the dimension of length, and is the thickness the oxide would have if its pores were removed at fixed area. The tempting solution gives a pore volume $PV$ and a total volume $V(1+P)$, so the film would have porosity

$$
\frac{PV}{V(1+P)}=\frac{P}{1+P}=\frac{0.10}{1.10}=0.091 ,
$$

and not 0.10. The film just constructed is not the film in the question.

## Correct solution

**Aluminium removed from the metal.** A layer of thickness $h$ has mass $\rho_{\mathrm{Al}}h$ per unit area. Dividing by the molar mass gives the amount of aluminium per unit area,

$$
n=\frac{\rho_{\mathrm{Al}}h}{M_{\mathrm{Al}}}.
$$

**Oxide left in the film.** The retained amount of aluminium is $fn$. Each formula unit $\mathrm{Al_2O_3}$ contains two aluminium atoms, so the amount of oxide is $fn/2$ and its mass per unit area is

$$
m_{\mathrm{ox}}=\frac{fn}{2}M_{\mathrm{ox}}
=f\,\frac{M_{\mathrm{ox}}}{2M_{\mathrm{Al}}}\,\rho_{\mathrm{Al}}h .
$$

**Solid volume.** The skeletal density is the oxide mass divided by the solid volume alone. Therefore

$$
V=\frac{m_{\mathrm{ox}}}{\rho_s}
=f\,\frac{M_{\mathrm{ox}}}{2M_{\mathrm{Al}}}\,
\frac{\rho_{\mathrm{Al}}}{\rho_s}\,h
=fR_0h,
\qquad
R_0=\frac{M_{\mathrm{ox}}}{2M_{\mathrm{Al}}}\,
\frac{\rho_{\mathrm{Al}}}{\rho_s}.
$$

The number $R_0$ is the volume of compact oxide made from unit volume of metal when no aluminium is lost. Its first factor accounts for the mass of oxygen taken up, and its second for the change of density:

$$
R_0=\frac{101.961}{2\times26.982}\times\frac{2.70}{3.1}
=1.8894\times0.8710=1.646 .
$$

**Film height.** The total film volume per unit area is $H$. Pores take up $PH$ of it, which leaves $(1-P)H$ for the solid. Equating this to the solid volume already found gives

$$
(1-P)H=fR_0h .
$$

Division by $(1-P)h$ yields

$$
\boxed{\;\frac{H}{h}=\frac{fR_0}{1-P}
=\frac{f}{1-P}\,\frac{M_{\mathrm{ox}}}{2M_{\mathrm{Al}}}\,
\frac{\rho_{\mathrm{Al}}}{\rho_s}\;}
$$

and, with the given data,

$$
\frac{H}{h}=\frac{0.70\times1.646}{0.90}=\frac{1.152}{0.90}=1.28 .
$$

The size of the first error can now be traced. The ratio of the wrong height to the right one is

$$
\frac{fR_0(1+P)}{fR_0/(1-P)}=(1+P)(1-P)=1-P^2 .
$$

The wrong height is too small by the fraction $P^2$ of the correct height. This is 1 percent here, but it would be 25 percent at $P=0.5$. The small porosity hides the fault without removing it.

## A count of atoms

The same ratio can be found without using the bulk density of the metal or the final formula. Take a hexagonal array of cylindrical pores with centres $100\ \mathrm{nm}$ apart. One pore belongs to each cell of area $\sqrt3\,D^2/2$, where $D$ is the spacing. A pore of diameter $d$ therefore gives

$$
P=\frac{\pi d^2/4}{\sqrt3D^2/2}=\frac{\pi d^2}{2\sqrt3D^2},
\qquad
d=D\sqrt{\frac{2\sqrt3P}{\pi}}=33.2\ \mathrm{nm}.
$$

Let each pore end in a hemisphere, with a barrier layer $45\ \mathrm{nm}$ thick between it and a concentric, scalloped metal surface. The atoms removed from the metal are counted from its face-centred cubic lattice, which has four atoms in a cube of side $0.405\ \mathrm{nm}$. The outer surface is then placed where the solid region of the cell holds 70 percent of those atoms.

Comparing films grown from 10 and $20\ \mu\mathrm{m}$ of metal gives an added height of 1.2789 per unit of added metal thickness. The formula gives 1.2799. The rounded lattice constant corresponds to a metal density of $4M_{\mathrm{Al}}/(N_{\mathrm A}a^3)=2.698\ \mathrm{g/cm^3}$, where $a$ is the lattice constant and $N_{\mathrm A}$ the Avogadro constant. This is 0.08 percent below 2.70, which accounts for the difference at the digits shown. The factor $1+P$ would have given 1.267, well outside this agreement.

## Ten micrometres of metal

For $h=10\ \mu\mathrm{m}=1.0\times10^{-3}\ \mathrm{cm}$, the metal consumed has mass

$$
\rho_{\mathrm{Al}}h=2.70\times1.0\times10^{-3}\ \mathrm{g/cm^2}
=2.70\ \mathrm{mg/cm^2}.
$$

Of this, $0.70\times2.70=1.89\ \mathrm{mg/cm^2}$ remains in the film. With its oxygen it forms

$$
m_{\mathrm{ox}}=1.890\times1.8894=3.57\ \mathrm{mg/cm^2}
$$

of oxide. Without pores this oxide would be $11.5\ \mu\mathrm{m}$ thick. With them, the film height is

$$
H=\frac{11.52\ \mu\mathrm{m}}{0.90}=12.8\ \mu\mathrm{m}.
$$

The outer surface does not rise by $12.8\ \mu\mathrm{m}$. The lower face of the film lies $10\ \mu\mathrm{m}$ below the original metal surface, so the rise is

$$
H-h=12.8-10.0=2.8\ \mu\mathrm{m}.
$$

A step measured against a masked, unanodised area would show this 2.8, while a cross-section of the film would show 12.8.

## Limits and the level surface

If all aluminium is retained and there are no pores, $f=1$ and $P=0$, and the ratio becomes $R_0=1.65$. At fixed porosity, a lower retention gives a lower film. At fixed retention, a higher porosity gives a higher one, because the same solid is spread over a greater height. In this example the loss has the larger effect, so the ratio lies below $R_0$.

The outer surface stays level with the original metal when $H=h$. Setting the ratio equal to one gives

$$
f_{\mathrm{level}}=\frac{1-P}{R_0}=\frac{0.90}{1.646}=0.547 .
$$

At fixed porosity and skeletal density, a film with smaller retention has an outer surface below the original one, even though an oxide has grown.

The mass balance has a different threshold. The sample loses $\rho_{\mathrm{Al}}h$ of metal and gains $1.8894f\rho_{\mathrm{Al}}h$ of oxide, so its mass is unchanged at $f=1/1.8894=0.529$. For retentions between 0.529 and 0.547 the sample becomes heavier while its surface recedes. Weight gain alone therefore does not establish that the surface has risen. In the present example both increase, and the net mass gain is $3.57-2.70=0.87\ \mathrm{mg/cm^2}$.

## Charge and time

Suppose every aluminium atom leaves the metal as $\mathrm{Al^{3+}}$ and no current goes into side reactions such as oxygen evolution. Three electrons then pass through the external circuit for each atom, whether the ion ends in the film or in the acid. The charge per unit area is

$$
Q=3Fn,
$$

where $F$ is the Faraday constant. The factor $f$ is absent because the dissolved ions have also been oxidised. The amount consumed is $n=100\ \mu\mathrm{mol/cm^2}$, so

$$
Q=3\times96485\times1.00\times10^{-4}\ \mathrm{C/cm^2}
\approx29\ \mathrm{C/cm^2}.
$$

At a constant $5\ \mathrm{mA/cm^2}$ this takes about 97 minutes. A side current would lengthen the time needed to consume the same $10\ \mu\mathrm{m}$. It would not alter $H/h$ if $f$, $P$ and $\rho_s$ stayed the same, since the ratio follows from the aluminium balance and not from the charge.

## The barrier layer

With $P$ defined as pore volume divided by the volume of the whole film, the main formula is exact. If $P$ instead describes the porous part alone, as in the pore cell used for the atom count, the pore-free layer next to the metal calls for a correction. In this section $P$ has that second meaning. Let the pore-free layer be flat and have thickness $b$. The porous part then has height $H-b$, and the solid volume per unit area is

$$
V=(1-P)(H-b)+b .
$$

Expanding the product gives $V=(1-P)H-b+Pb+b=(1-P)H+Pb$. With $V=fR_0h$ as before,

$$
H=\frac{fR_0h}{1-P}-\frac{Pb}{1-P}.
$$

The correction is negative because the barrier holds solid where the first estimate had placed pores. It does not grow with $h$. For $b=45\ \mathrm{nm}$ it is

$$
-\frac{0.10\times45}{0.90}\ \mathrm{nm}=-5.0\ \mathrm{nm}.
$$

For the scalloped base of the atom count the correction is $-4.1\ \mathrm{nm}$. The same equation applies there if $b$ is replaced by the difference between the mean depth of the metal surface and the mean depth of the pore floor. The computed correction corresponds to a difference of about $37\ \mathrm{nm}$, less than the radial thickness of $45\ \mathrm{nm}$.

Either correction is at most about 0.04 percent of the $12.8\ \mu\mathrm{m}$ film. With $b$, $f$ and $P$ held fixed, the flat-barrier correction reaches 1 percent of the uncorrected height when $h$ is about $0.4\ \mu\mathrm{m}$. For thinner films it should be kept, and the start of growth, before steady pores exist, needs a separate treatment.

## If the acid widens the pores

The acid may also dissolve the pore walls after they have formed. It is tempting to expect a lower film, since aluminium is being lost. But removing material sideways from the walls does not shorten them.

Let this process remove a solid volume $\delta H$ per unit area, where $\delta$ is a fraction of the film volume. The porosity becomes $P'=P+\delta$. The remaining solid is $(1-P')H$, and it must equal $f'R_0h$, where $f'$ is the new retention. Hence

$$
f'=\frac{(1-P')H}{R_0h}=f\,\frac{1-P'}{1-P},
\qquad
\frac{f'R_0}{1-P'}=\frac{fR_0}{1-P}.
$$

The retention falls in the same proportion as the solid fraction, and the height is unchanged.

For a numerical case, let the walls recede at a constant $0.05\ \mathrm{nm/min}$ during the 97 minutes of steady growth. The oldest part of each pore, at its mouth, gains $\Delta=4.8\ \mathrm{nm}$ in radius, and the newest part gains nothing. The radius therefore varies linearly along the pore, from $r_0=16.6\ \mathrm{nm}$ at the base to $r_0+\Delta$ at the mouth. Averaging the square of this radius over the height gives

$$
\frac{P'}{P}=\int_0^1\left(1+\frac{\Delta}{r_0}s\right)^2ds
=1+\frac{\Delta}{r_0}+\frac{\Delta^2}{3r_0^2},
$$

where $s$ runs from zero at the base to one at the mouth. The result is $P'=0.132$. Adding up the dissolved wall volume over time gives $f'=0.675$. These two values together return the ratio 1.28.

Using the new porosity with the old retention would give 1.33, which is 3.7 percent too high. This is why $f$ and $P$ must refer to the same state. Dissolution of the outer face does lower the film, but at the same rate it would remove only about $5\ \mathrm{nm}$ here.

## Comparison with a real film

The chosen spacing, barrier thickness and current density are rough values for anodising in oxalic acid at $40\ \mathrm V$, where a porosity near 10 percent is also typical. If the whole voltage falls across the barrier, the mean field is $40\ \mathrm V/45\ \mathrm{nm}=8.9\ \mathrm{MV/cm}$, a field strong enough to drive ions through the oxide. Local breakdown would spoil the assumption of a uniform film; the mass balance cannot predict when that happens. Real skeletons also break the assumption of pure $\mathrm{Al_2O_3}$, because they take up species from the acid. If 3 percent of the skeleton mass is such aluminium-free matter, each unit of solid volume holds only 0.97 times as much alumina. At fixed $\rho_s$, $f$ and $P$, the height ratio rises to $1.280/0.97=1.32$.

The ratio also depends on the input values. Changing one at a time, with the others fixed, gives:

- retention from 0.65 to 0.75: ratio from 1.19 to 1.37;
- porosity from 0.08 to 0.12: ratio from 1.25 to 1.31;
- skeletal density from 3.2 to $3.0\ \mathrm{g/cm^3}$: ratio from 1.24 to 1.32.

Among these chosen ranges, that of the retention moves the result most. Retention depends on the acid, its temperature and the current density, so 1.28 belongs to the stated film and is not a constant of porous alumina.

## Table of computed values

```
INPUTS
Molar mass of Al: 26.982 g/mol
Molar mass of Al2O3: 101.961 g/mol
Density of aluminium: 2.70 g/cm3
Skeletal density: 3.10 g/cm3
Porosity: 0.10
Al retention: 0.70
Lattice constant used in atom count: 0.405 nm
Metal thickness consumed: 10.00 um
Pore spacing: 100.0 nm
Barrier thickness: 45.0 nm
Voltage: 40.0 V
Current density: 5.0 mA/cm2
HEIGHT RATIO
Oxide mass per Al mass: 1.8894
Compact-film ratio R0: 1.6456
Pore-free thickness ratio f*R0: 1.1519
Film height ratio, formula: 1.2799
Film height ratio, atom count: 1.2789
Wrong ratio using factor 1+P: 1.2671
Retention for a level surface: 0.5469
WORKED FILM
Al consumed: 100.07 umol/cm2
Al mass consumed: 2.700 mg/cm2
Al mass retained: 1.890 mg/cm2
Oxide mass: 3.571 mg/cm2
Pore-free oxide thickness: 11.519 um
Film height: 12.799 um
Rise above original surface: 2.799 um
Charge without side current: 28.96 C/cm2
Anodising time: 96.5 min
Pore diameter: 33.2 nm
Mean barrier field: 8.89 MV/cm
NEGLECTED EFFECTS AND SENSITIVITY
Height change, flat barrier: -5.00 nm
Height change, scalloped barrier: -4.13 nm
Al-free mass fraction assumed: 0.030
Ratio with Al-free matter: 1.3195
Wall dissolution rate: 0.050 nm/min
Radius increase at pore mouth: 4.83 nm
Mean porosity after dissolution: 0.1319
Retention after dissolution: 0.6752
Ratio from both later values: 1.2799
False ratio, old f with later P: 1.3270
Ratio at retention 0.65: 1.1885
Ratio at retention 0.75: 1.3714
Ratio at porosity 0.08: 1.2521
Ratio at porosity 0.12: 1.3090
Ratio at skeletal density 3.0 g/cm3: 1.3226
Ratio at skeletal density 3.2 g/cm3: 1.2399
```
